# Can creeping gas flow recirculate in a sharp reactor corner?: a program that tests the result

```python
"""
RESULT UNDER TEST: Stokes flow between fixed no-slip walls enclosing a full
angle below about 146.3 degrees has complex corner exponents, hence an infinite
geometric sequence of eddies. Closed eddies do not make the slowest diffusive
purge mode slower than it is in stagnant gas, when the pocket mouth is held at
zero precursor concentration.

Symbols: streamfunction psi = r**(mu+1) f(theta), mu = xi + i eta;
u_r = psi_theta/r, u_theta = -psi_r; t = ln(r/L), psi = r g(t,theta).
L = pocket radius, U = peak mouth speed, D = diffusivity, Pe = U L/D.
Eddy size ratio = exp(pi/eta); speed ratio = exp(pi xi/eta).
"""
import numpy as np
import sympy as sp
from numpy.polynomial import legendre, polynomial
from scipy import constants as const
from scipy import sparse
from scipy.interpolate import CubicSpline
from scipy.linalg import eig, solve_banded
from scipy.optimize import brentq
from scipy.sparse.linalg import splu
from scipy.special import jn_zeros


def check_angular_equation():
    """Apply the polar Laplacian twice to a general separated function."""
    r, th, mu = sp.symbols("r theta mu", positive=True)
    f = sp.Function("f")(th)

    def laplacian(w):
        return sp.diff(w, r, 2) + sp.diff(w, r) / r + sp.diff(w, th, 2) / r**2

    direct = sp.expand(laplacian(laplacian(r**(mu + 1) * f)) * r**(3 - mu))
    claimed = (sp.diff(f, th, 4) + 2 * (mu**2 + 1) * sp.diff(f, th, 2)
               + (mu**2 - 1)**2 * f)
    assert sp.simplify(direct - claimed) == 0


def galerkin_exponents(angle, size=14):
    """Exponents from clamped polynomials; no trigonometric solution is used."""
    x, weight = legendre.leggauss(40)
    half = angle / 2
    values, first, second = [], [], []
    for n in range(size):
        p = polynomial.polymul([1, 0, -2, 0, 1],
                               legendre.leg2poly([0] * n + [1]))
        d1, d2 = polynomial.polyder(p), polynomial.polyder(p, 2)
        scale = np.sqrt(np.sum(weight * polynomial.polyval(x, d2)**2))
        values.append(polynomial.polyval(x, p) / scale)
        first.append(polynomial.polyval(x, d1) / scale / half)
        second.append(polynomial.polyval(x, d2) / scale / half**2)
    v, d, c = map(np.array, (values, first, second))
    mass, slope, bend = (v * weight) @ v.T, (d * weight) @ d.T, (c * weight) @ c.T
    # The weak problem is quadratic in mu**2.
    linear = -2 * slope - 2 * mass
    constant = bend - 2 * slope + mass
    zero, one = np.zeros_like(mass), np.eye(size)
    left = np.block([[zero, one], [-constant, -linear]])
    right = np.block([[one, zero], [zero, mass]])
    mu = np.sqrt(eig(left, right, right=False).astype(complex))
    mu = mu[np.isfinite(mu) & (mu.imag > -1e-9)]
    return mu[np.argsort(mu.real)]


def wall_root(angle, start, parity):
    """Newton root x = angle*mu; parity +1 for even f and -1 for odd f."""
    k, x = parity * np.sin(angle) / angle, complex(start)
    for _ in range(60):
        x -= (np.sin(x) + k * x) / (np.cos(x) + k)
    assert abs(np.sin(x) + k * x) < 1e-10
    return x


def stokes_pocket(angle, n_angle, n_log, depth=11.0):
    """Finite-difference biharmonic flow driven by a sliding outer arc."""
    ha, ht = angle / n_angle, depth / n_log

    def second(n, h):
        return sparse.diags([1, -2, 1], [-1, 0, 1], shape=(n - 1, n - 1)) / h**2

    def fourth(n, h):
        main = np.full(n - 1, 6.0)
        main[[0, -1]] = 7.0
        return sparse.diags([1, -4, main, -4, 1], [-2, -1, 0, 1, 2],
                            shape=(n - 1, n - 1)) / h**4

    a2, t2 = second(n_angle, ha), second(n_log, ht)
    ia, it = sparse.eye(n_angle - 1), sparse.eye(n_log - 1)
    matrix = (sparse.kron(it, fourth(n_angle, ha) + 2 * a2 + ia)
              + 2 * sparse.kron(t2, a2)
              + sparse.kron(fourth(n_log, ht) - 2 * t2, ia)).tocsr().tocoo()
    band = 2 * (n_angle - 1)
    storage = np.zeros((2 * band + 1, matrix.shape[0]))
    storage[band + matrix.row - matrix.col, matrix.col] = matrix.data
    rhs = np.zeros((n_log - 1, n_angle - 1))
    x = np.linspace(-1, 1, n_angle + 1)[1:-1]
    rhs[-1] = 2 * (1 - x**2)**2 / ht**3
    g = np.zeros((n_log + 1, n_angle + 1))
    g[1:-1, 1:-1] = solve_banded((band, band), storage,
                                 rhs.ravel()).reshape(rhs.shape)
    return np.linspace(-depth, 0, n_log + 1), g


def dividing_points(t, g):
    """First three psi=0 crossings on the bisector and u_theta there."""
    curve = CubicSpline(t, g[:, g.shape[1] // 2])
    roots = curve.roots(extrapolate=False)
    roots = np.sort(roots[(roots > -10) & (roots < -0.1)])[::-1]
    assert len(roots) >= 3
    return roots[:3], -curve(roots[:3], 1)


def purge_rate(t, g, angle, peclet):
    """Finite-volume slowest decay rate in D/L**2, zero concentration at mouth."""
    nt, na = g.shape[0] - 1, g.shape[1] - 1
    dt, da = t[1] - t[0], angle / na
    psi = np.exp(t)[:, None] * g
    cell = np.arange(nt * na).reshape(nt, na)
    radial_flow = peclet * np.diff(psi, axis=1)[1:-1]
    angular_flow = -peclet * np.diff(psi, axis=0)[:, 1:-1]
    rows, cols, data = [], [], []

    def add(row, col, value):
        rows.append(row.ravel())
        cols.append(col.ravel())
        data.append(np.broadcast_to(value, row.shape).ravel())

    for a, b, flow, conductance in (
            (cell[:-1], cell[1:], radial_flow, da / dt),
            (cell[:, :-1], cell[:, 1:], angular_flow, dt / da)):
        add(a, a, flow / 2 + conductance)
        add(a, b, flow / 2 - conductance)
        add(b, a, -flow / 2 - conductance)
        add(b, b, -flow / 2 + conductance)
    add(cell[-1], cell[-1], 2 * da / dt)
    matrix = sparse.coo_matrix(
        (np.concatenate(data), (np.concatenate(rows), np.concatenate(cols))),
        shape=(nt * na, nt * na)).tocsc()
    area = np.repeat(np.diff(np.exp(2 * t)) / 2 * da, na)
    solver, c, rate = splu(matrix), np.ones(nt * na), 0.0
    for _ in range(150):
        new = solver.solve(area * c)
        rate = np.sum(area * c) / np.sum(area * new)
        c = new / np.max(np.abs(new))
    residual = matrix @ c - rate * area * c
    assert np.linalg.norm(residual) < 1e-6 * np.linalg.norm(rate * area * c)
    return rate


check_angular_equation()

# Critical angle: minimum of sin(x)/x against direct eigenvalues.
x_min = brentq(lambda x: np.sin(x) - x * np.cos(x), 4.0, 4.7)
minimum = np.sin(x_min) / x_min
critical = brentq(lambda b: np.sin(b) / b + minimum, 2.0, 3.1)
low, high = np.radians(130), np.radians(155)
for _ in range(22):
    middle = (low + high) / 2
    if galerkin_exponents(middle)[0].imag > 1e-3:
        low = middle
    else:
        high = middle
assert abs(np.degrees((low + high) / 2 - critical)) < 0.05
print(f"Minimum of sin(x)/x: {minimum:.5f} at x = {x_min:.5f} rad")
print(f"Critical full angle, formula: {np.degrees(critical):.3f} deg")
print(f"Critical full angle, eigenproblem: {np.degrees((low + high) / 2):.3f} deg")

x_root, exponents = 4.21 + 2.25j, {}
for degrees in (30, 60, 90, 120, 140):
    angle = np.radians(degrees)
    x_root = wall_root(angle, x_root, 1)
    mu = x_root / angle
    direct = galerkin_exponents(angle)
    assert abs(direct[0] - mu) < 1e-5 * abs(mu)
    assert np.all(direct[:3].imag > 0.01)
    exponents[degrees] = mu
    print(f"Angle {degrees} deg: xi={mu.real:.4f}, eta={mu.imag:.4f}, "
          f"size ratio={np.exp(np.pi / mu.imag):.4g}, "
          f"speed ratio={np.exp(np.pi * mu.real / mu.imag):.4g}")

right_angle = np.pi / 2
mu = exponents[90]
odd_mu = wall_root(right_angle, 7.5 + 2.7j, -1) / right_angle
assert abs(galerkin_exponents(right_angle)[1] - odd_mu) < 1e-3
assert odd_mu.real > mu.real
print(f"90 deg, leading odd mode: xi={odd_mu.real:.4f}, eta={odd_mu.imag:.4f}")

# Two grids give a second-order extrapolation of the full flow solution.
t_coarse, g_coarse = stokes_pocket(right_angle, 32, 220)
t_fine, g_fine = stokes_pocket(right_angle, 64, 440)
z_coarse, v_coarse = dividing_points(t_coarse, g_coarse)
z_fine, v_fine = dividing_points(t_fine, g_fine)
z = (4 * z_fine - z_coarse) / 3
speed = np.exp((4 * np.log(abs(v_fine)) - np.log(abs(v_coarse))) / 3)
gap, log_speed_ratio = z[1] - z[2], np.log(speed[1] / speed[2])
assert abs(gap / (np.pi / mu.imag) - 1) < 0.01
assert abs(log_speed_ratio / (np.pi * mu.real / mu.imag) - 1) < 0.02
assert v_fine[0] * v_fine[1] < 0 and v_fine[1] * v_fine[2] < 0
print(f"Full flow, 90 deg: size ratio, lines 2 to 3 = {np.exp(gap):.3f}")
print(f"Full flow, 90 deg: speed ratio, lines 2 to 3 = "
      f"{np.exp(log_speed_ratio):.1f}")

t_wide, g_wide = stokes_pocket(np.radians(160), 32, 220)
inside = (t_wide > -8) & (t_wide < -0.01)
wide_line = g_wide[inside, g_wide.shape[1] // 2]
changes = np.count_nonzero(wide_line[1:] * wide_line[:-1] < 0)
assert changes == 0
print(f"Full flow, 160 deg: dividing lines found = {changes}")

# Rough reactor-scale inputs; calculations are in SI units.
L, U, T = 0.020, 0.50, 473.0
pressure = const.torr
viscosity, D = 2.5e-5, 0.015
molecule = 28.01 * const.atomic_mass
density = pressure * molecule / (const.k * T)
nu = viscosity / density
free_path = viscosity / pressure * np.sqrt(np.pi * const.k * T / (2 * molecule))
peclet, reynolds = U * L / D, U * L / nu
radii, speeds = L * np.exp(z), U * speed
survivors = np.count_nonzero(radii > 10 * free_path)

still = purge_rate(t_coarse, g_coarse, right_angle, 0.0)
moving = purge_rate(t_coarse, g_coarse, right_angle, peclet)
strong = purge_rate(t_coarse, g_coarse, right_angle, 100.0)
bessel = jn_zeros(0, 1)[0]**2
assert abs(still / bessel - 1) < 0.005
assert moving >= still * (1 - 1e-8) and strong >= still * (1 - 1e-8)
assert abs(moving / still - 1) < 0.05
tau = L**2 / (bessel * D)

print(f"Pocket radius: {L * 1e3:.1f} mm; mouth speed: {U * 100:.1f} cm/s")
print(f"Pressure: {pressure / const.torr:.1f} Torr; temperature: {T:.0f} K")
print(f"Rough viscosity: {viscosity * 1e6:.1f} uPa s")
print(f"Rough precursor diffusivity: {D * 1e4:.0f} cm2/s")
print(f"Gas density: {density * 1e3:.4f} g/m3")
print(f"Kinematic viscosity: {nu * 1e4:.1f} cm2/s")
print(f"Mean free path: {free_path * 1e6:.1f} um")
print(f"Mouth Reynolds number: {reynolds:.3f}; Peclet number: {peclet:.3f}")
for n in range(3):
    print(f"Dividing line {n + 1}: radius={radii[n] * 1e3:.4g} mm, "
          f"speed={speeds[n] * 1e3:.4g} mm/s, "
          f"free path/radius={free_path / radii[n]:.3g}")
print(f"Computed dividing lines with radius > 10 free paths: {survivors}")
print(f"Corner-eddy Reynolds number: {speeds[0] * radii[0] / nu:.3g}")
print(f"Corner-eddy Peclet number: {speeds[0] * radii[0] / D:.3g}")
print(f"Corner-eddy turnover scale r/speed: {radii[0] / speeds[0]:.3g} s")
print(f"Stagnant purge rate, Bessel formula: {bessel:.4f} D/L2")
print(f"Stagnant purge rate, finite volumes: {still:.4f} D/L2")
print(f"Purge-rate gain from example flow: {100 * (moving / still - 1):.4f} %")
print(f"Purge-rate gain at Peclet 100, coarse grid: {100 * (strong / still - 1):.2f} %")
print(f"Slowest-mode purge time constant, mouth held clean: {tau * 1e3:.3f} ms")
print(f"Time for slowest mode to fall by 1e6, mouth held clean: {tau * np.log(1e6) * 1e3:.1f} ms")

# Order-of-magnitude checks of effects absent from the model.
creep_per_kelvin = 0.75 * nu / (T * L)
buoyancy_per_kelvin = const.g * L**2 / (T * nu)
matching_difference = speeds[0] / creep_per_kelvin
print(f"Viscous diffusion scale L2/nu: {L**2 / nu * 1e3:.2f} ms")
print(f"Thermal creep for 1 K along wall: {creep_per_kelvin * 1e3:.3f} mm/s")
print(f"Buoyancy upper scale for 1 K: {buoyancy_per_kelvin * 1e3:.3f} mm/s")
print(f"Wall difference with creep = line-1 speed: {matching_difference:.3g} K")
print("ALL CHECKS PASSED")
```

It prints:

```
Minimum of sin(x)/x: -0.21723 at x = 4.49341 rad
Critical full angle, formula: 146.309 deg
Critical full angle, eigenproblem: 146.308 deg
Angle 30 deg: xi=8.0630, eta=4.2029, size ratio=2.112, speed ratio=414.5
Angle 60 deg: xi=4.0593, eta=1.9520, size ratio=5, speed ratio=687.5
Angle 90 deg: xi=2.7396, eta=1.1190, size ratio=16.57, speed ratio=2189
Angle 120 deg: xi=2.0941, eta=0.6046, size ratio=180.6, speed ratio=5.32e+04
Angle 140 deg: xi=1.8269, eta=0.2617, size ratio=1.635e+05, speed ratio=3.346e+09
90 deg, leading odd mode: xi=4.8083, eta=1.4639
Full flow, 90 deg: size ratio, lines 2 to 3 = 16.567
Full flow, 90 deg: speed ratio, lines 2 to 3 = 2189.0
Full flow, 160 deg: dividing lines found = 0
Pocket radius: 20.0 mm; mouth speed: 50.0 cm/s
Pressure: 1.0 Torr; temperature: 473 K
Rough viscosity: 25.0 uPa s
Rough precursor diffusivity: 150 cm2/s
Gas density: 0.9496 g/m3
Kinematic viscosity: 263.3 cm2/s
Mean free path: 88.1 um
Mouth Reynolds number: 0.380; Peclet number: 0.667
Dividing line 1: radius=1.168 mm, speed=0.2232 mm/s, free path/radius=0.0754
Dividing line 2: radius=0.07052 mm, speed=0.000102 mm/s, free path/radius=1.25
Dividing line 3: radius=0.004256 mm, speed=4.658e-08 mm/s, free path/radius=20.7
Computed dividing lines with radius > 10 free paths: 1
Corner-eddy Reynolds number: 9.91e-06
Corner-eddy Peclet number: 1.74e-05
Corner-eddy turnover scale r/speed: 5.23 s
Stagnant purge rate, Bessel formula: 5.7832 D/L2
Stagnant purge rate, finite volumes: 5.7793 D/L2
Purge-rate gain from example flow: 0.0341 %
Purge-rate gain at Peclet 100, coarse grid: 252.80 %
Slowest-mode purge time constant, mouth held clean: 4.611 ms
Time for slowest mode to fall by 1e6, mouth held clean: 63.7 ms
Viscous diffusion scale L2/nu: 15.19 ms
Thermal creep for 1 K along wall: 2.087 mm/s
Buoyancy upper scale for 1 K: 0.315 mm/s
Wall difference with creep = line-1 speed: 0.107 K
ALL CHECKS PASSED
```
